Third-order energies from first-order orbitals, with silicon's optical phonon

## Part I. From one state to a set of occupied orbitals

### Definitions and conventions

A real parameter u, such as the displacement of an atom, changes the potential felt by the electrons. All expansions use plain Taylor coefficients, without factorials:

E(u) = E0 + u E1 + u² E2 + u³ E3 + …

V(u) = V0 + u V1 + u² V2 + u³ V3 + …

The third derivative of the energy is therefore 6E3. The force constant, which is the second derivative, is 2E2. The terms V2 and V3 are kept because the potential of a displaced atom is not linear in its displacement.

An orbital is expanded in the same way, ψ = ψ0 + uψ1 + u²ψ2 + …. The claim to be derived is that ψ0 and ψ1 fix the energy through E3, so that an anharmonic coefficient needs no ψ2. The states must depend smoothly on u, and the basis in which they are expanded must not move with u.

In Part I the electrons are independent: the Hamiltonian is H(u) = T + V(u), with T the kinetic energy, and it does not depend on the electrons' own density.

### One state

Let ψ be a normalized eigenstate of H(u) with energy E(u). Take a trial state φ = ψ + y, where y is orthogonal to ψ. Any trial state that overlaps ψ can be scaled to this form, and scaling does not change its mean energy. Since Hψ = Eψ, the cross terms ⟨ψ|H|y⟩ = E⟨ψ|y⟩ vanish, and

⟨φ|H|φ⟩ / ⟨φ|φ⟩ = (E + ⟨y|H|y⟩) / (1 + ⟨y|y⟩).

Subtracting E gives

⟨φ|H|φ⟩ / ⟨φ|φ⟩ − E = ⟨y|H − E|y⟩ / (1 + ⟨y|y⟩).   (1)

The error of the energy is quadratic in the error of the state. If φ = ψ0 + uψ1, then y is of order u², and the energy error is of order u⁴. The mean energy of this trial state is thus correct through u³.

Fix the first-order part by ⟨ψ0|ψ1⟩ = 0. This is a choice of norm and phase, and it costs nothing because (1) ignores both. The first-order part of Hψ = Eψ is

(H0 − E0)ψ1 = −(V1 − E1)ψ0,   E1 = ⟨ψ0|V1|ψ0⟩.   (2)

For the moment let V2 = V3 = 0. The numerator of the mean energy is

E0 + uE1 + u²[⟨ψ1|H0|ψ1⟩ + 2Re⟨ψ0|V1|ψ1⟩] + u³⟨ψ1|V1|ψ1⟩.

There is no term 2u Re⟨ψ0|H0|ψ1⟩, because it equals 2uE0 Re⟨ψ0|ψ1⟩ = 0. The inverse of the norm is 1 − u²⟨ψ1|ψ1⟩ + O(u⁴). Collecting the u³ terms of the product gives

E3 = ⟨ψ1|V1|ψ1⟩ − ⟨ψ1|ψ1⟩⟨ψ0|V1|ψ0⟩.   (3)

The first term is the energy of the distorted part of the state in the perturbation. The second removes the weight that this part has taken from ψ0.

### Limit: two levels

Take levels 0 and Δ > 0, and a real perturbation with diagonal elements a and c and off-diagonal element b. Equation (2) gives ψ1 = −(b/Δ)|2⟩, and (3) gives

E3 = b²(c − a)/Δ².

The lower eigenvalue is known in closed form. With D = Δ + (c − a)u,

E(u) = au + D/2 − ½√(D² + 4b²u²) = au − b²u²/D + b⁴u⁴/D³ − …

Expanding 1/D = 1/Δ − (c − a)u/Δ² + (c − a)²u²/Δ³ − … gives

E2 = −b²/Δ,   E3 = b²(c − a)/Δ²,   E4 = b⁴/Δ³ − b²(c − a)²/Δ³.

The third order agrees. For the fourth order, the trial state |1⟩ − (bu/Δ)|2⟩ has the mean energy

[au − b²u²/Δ + cb²u³/Δ²] / (1 + b²u²/Δ²).

Its u⁴ coefficient is the product of −b²/Δ and −b²/Δ², which is b⁴/Δ³. It exceeds the true E4 by b²(c − a)²/Δ³. This is what (1) predicts. The true state has the amplitude −bu/Δ + b(c − a)u²/Δ² + O(u³) on level 2, so the missing second-order amplitude is b(c − a)/Δ², and its square times Δ is the excess. The second-order state therefore first matters at fourth order.

This case also shows a practical limit. With t the amplitude of ψ1, E3 = t²(c − a), and a small error δ in t changes E3 by 2t(c − a)δ. The energy of the trial state is stationary about the true state, but the coefficient E3 is not stationary in ψ1. An anharmonic coefficient needs a well-converged first-order state.

### Several occupied orbitals

For N occupied orbitals the energy depends on the space they span and not on the choice of orbitals within it. Collect them as columns of an array Ψ0 = (ψ0_1, …, ψ0_N), with

Ψ0†Ψ0 = 1,   H0Ψ0 = Ψ0ε,

where ε is the diagonal matrix of orbital energies. The occupied space is described by the projector P0 = Ψ0Ψ0†, and Q0 = 1 − P0 projects on the empty states. Each orbital holds f electrons, with f = 2 for paired spins. The electronic energy is f Tr[HP].

The perturbed projector is P(u) = P0 + uP1 + …, and P² = P gives at first order

P0P1 + P1P0 = P1.

Multiplying by P0 on both sides gives 2P0P1P0 = P0P1P0, so the occupied-occupied block of P1 is zero. Multiplying by Q0 on both sides gives Q0P1Q0 = 0. Only the blocks that join occupied and empty states survive. With Ψ1 = P1Ψ0 they are

P1 = Ψ1Ψ0† + Ψ0Ψ1†,   Ψ0†Ψ1 = 0.   (4)

The second relation says that each first-order orbital is orthogonal to all occupied orbitals. This is the parallel gauge. Mixing among the occupied orbitals leaves their space unchanged and is left out.

The occupied space is invariant under H, so (1 − P)HP = 0. The first-order part of this is

−P1H0P0 + Q0V1P0 + Q0H0P1 = 0.

Let it act on Ψ0. The first term gives −P1Ψ0ε = −Ψ1ε. The third gives Q0H0Ψ1 = H0Ψ1, since H0 keeps the empty space empty. For each orbital

(H0 − ε_i)ψ1_i = −Q0V1ψ0_i.   (5)

This is the Sternheimer equation. In the empty space the operator H0 − ε_i has eigenvalues ε_c − ε_i, where c labels empty states. A gap keeps them away from zero. Degeneracy among occupied levels does no harm, because no difference between two occupied energies appears. If an occupied and an empty level coincide and V1 joins them, (5) has no solution.

### The trial projector and its error

The columns of X = Ψ0 + uΨ1 are not orthonormal. Write S = Ψ1†Ψ1, an N × N matrix. By (4),

X†X = 1 + u²S.

The projector on the trial space is

P̃ = X(X†X)⁻¹X† = (Ψ0 + uΨ1)(1 − u²S + O(u⁴))(Ψ0† + uΨ1†).

Sorting by powers of u gives P0, then P1 as in (4), then

P̃2 = Ψ1Ψ1† − Ψ0SΨ0†,   (6)

P̃3 = −Ψ1SΨ0† − Ψ0SΨ1†.   (7)

The trial projector agrees with the true one through first order, so P̃ − P = O(u²).

The energy error follows as for one state. Let Φ hold the true occupied orbitals at u, with e = Φ†HΦ. For small u the trial space overlaps all of them, so it has a basis of the form Φ + Y, where the columns of Y lie in the true empty space. Then

P̃ = (Φ + Y)(1 + Y†Y)⁻¹(Φ + Y)†.

Here Y is of order u², because (1 − P)P̃Φ = Y(1 + Y†Y)⁻¹, while the left side equals (1 − P)(P̃ − P)Φ. The cross terms Φ†HY vanish, so

Tr[HP̃] − Tr[HP] = Tr[(1 + Y†Y)⁻¹(e + Y†HY)] − Tr e

= Tr[(1 + Y†Y)⁻¹(Y†HY − Y†Y e)].   (8)

The second line uses (1 + A)⁻¹ − 1 = −(1 + A)⁻¹A with A = Y†Y. The result is quadratic in Y and hence of order u⁴. For a ground state with a gap its u⁴ part is never negative, since each nonzero column of Y has a mean energy above every occupied level.

### Second and third order for independent electrons

The coefficients now follow from inserting P̃ in f Tr[H(u)P̃]. At second order

E2 = f Tr[H0P̃2] + f Tr[V1P1] + f Tr[V2P0].

By (6), the first trace is Σ_i⟨ψ1_i|H0 − ε_i|ψ1_i⟩, since Tr[H0Ψ0SΨ0†] = Tr[εS]. By (5) it equals −Σ_i⟨ψ1_i|V1|ψ0_i⟩, which is real. The second trace is 2ReΣ_i⟨ψ0_i|V1|ψ1_i⟩. Half of it is cancelled, and

E2 = f Σ_i [Re⟨ψ0_i|V1|ψ1_i⟩ + ⟨ψ0_i|V2|ψ0_i⟩].   (9)

At third order the term Tr[H0P̃3] vanishes. For example, Tr[H0Ψ1SΨ0†] = Tr[SΨ0†H0Ψ1] = Tr[SεΨ0†Ψ1] = 0. The remaining terms are V1 with P̃2, V2 with P1 and V3 with P0:

E3 = f Σ_i⟨ψ1_i|V1|ψ1_i⟩ − f Σ_ij⟨ψ1_i|ψ1_j⟩⟨ψ0_j|V1|ψ0_i⟩
  + 2f Re Σ_i⟨ψ0_i|V2|ψ1_i⟩ + f Σ_i⟨ψ0_i|V3|ψ0_i⟩.   (10)

For N = 1, f = 1 and a linear perturbation this is (3).

### Limit: one empty level

The double sum in (10) can be tested on a system with a single empty level c, f = 1 and a linear perturbation. Let V_ij be the elements of V1 and Δ_i = ε_c − ε_i. Equation (5) gives ψ1_i = −|c⟩V_ci/Δ_i, and (10) becomes

E3 = V_cc Σ_i|V_ci|²/Δ_i² − Σ_ij V_icV_cjV_ji/(Δ_iΔ_j).

There is a second way to this number. The trace of H is linear in u, so the third-order energy of all occupied levels is minus that of level c. Equations (1) to (3) hold for any nondegenerate eigenstate. For level c, (2) gives the first-order state Σ_i|i⟩V_ic/Δ_i, and (3) gives

Σ_ij V_ciV_ijV_jc/(Δ_iΔ_j) − V_cc Σ_i|V_ic|²/Δ_i².

Its negative is the previous result, with the names i and j exchanged in the double sum. The terms with i ≠ j are needed. Keeping only the diagonal ones would give Σ_i|V_ci|²(V_cc − V_ii)/Δ_i², as if each occupied orbital formed a separate two-level system with level c.

### Limit: rigid translation

The terms V2 and V3 can be tested by moving a whole potential. Take one particle in one dimension, with ħ = m = 1, in V(x − u). Its energy cannot depend on u. Here

V1 = −V′,   V2 = V″/2,   V3 = −V‴/6,   ψ1 = −ψ′,

where ψ is the real unperturbed bound state of energy ε, and a prime is a derivative. Its equation is ψ″ = 2(V − ε)ψ. Integrals run over all x, and boundary terms vanish.

At second order (9) gives ∫V′ψψ′ + ½∫V″ψ². One integration by parts turns the second term into −∫V′ψψ′, so E2 = 0.

At third order the mean force is needed first:

∫V′ψ² = −2∫(V − ε)ψψ′ = −∫ψ″ψ′ = 0.

The overlap term of (10) therefore vanishes, and

E3 = −∫V′ψ′² − ∫V″ψψ′ − (1/6)∫V‴ψ².

Since ∫V‴ψ² = −2∫V″ψψ′, the last two terms add to −(2/3)∫V″ψψ′. A further integration by parts makes this (2/3)∫V′(ψ′² + ψψ″), so

E3 = −(1/3)∫V′ψ′² + (2/3)∫V′ψψ″.

For the last integral,

∫V′ψψ″ = 2∫V′(V − ε)ψ² = −2∫(V − ε)²ψψ′ = −∫(V − ε)ψ″ψ′ = ½∫V′ψ′².

Hence E3 = (−1/3 + 1/3)∫V′ψ′² = 0. In general the balance needs all three potential terms. In an asymmetric well, dropping V2 or V3 would give a false third-order energy to a motion that changes nothing. In a symmetric well each third-order term vanishes separately by parity, but dropping V2 still spoils E2.

## Part II. Self-consistent electrons and a phonon in silicon

### Symbols and results carried over

The occupied orbitals are the columns of Ψ0, their first-order changes those of Ψ1, and Ψ0†Ψ1 = 0. The matrix S is Ψ1†Ψ1, Q0 projects on empty states, and f is the number of electrons per orbital. The trial projector built from Ψ0 + uΨ1 has the orders

P1 = Ψ1Ψ0† + Ψ0Ψ1†,   P̃2 = Ψ1Ψ1† − Ψ0SΨ0†,   P̃3 = −Ψ1SΨ0† − Ψ0SΨ1†.

It differs from the true projector by O(u²). For a fixed Hamiltonian its energy error is O(u⁴). The trace of H0 with P̃3 is zero.

### The energy as a functional of the density

In Kohn–Sham theory the electrons feel a potential that depends on their density. For a local external potential the total energy is

E[P; u] = f Tr[(T + V(u))P] + F[n] + E_ion(u),   n(r) = f P(r,r).   (11)

F contains the Hartree and exchange-correlation energies, and E_ion is the repulsion of the ion cores. Let v_F = δF/δn, and let K and K3 be the second and third functional derivatives of F at the unperturbed density n0. A small change of P changes the energy by f Tr[HδP], with H = T + V + v_F. The energy is stationary when this H does not join occupied and empty states.

The argument for the error needs one addition. Let H be the self-consistent Hamiltonian at u, and let δP = P̃ − P, with density change δn. Then

E[P̃; u] − E[P; u] = f Tr[HδP] + ½∫∫K_u δn δn + …,

where K_u is the second derivative at the true density. Equation (8) applies to the first term and makes it O(u⁴). Since δn is O(u²), the second term is also O(u⁴). The theorem therefore survives self-consistency if F is smooth around the density in question.

### First-order equation

The first-order Hamiltonian now includes the response of the electrons:

H1 = V1 + w1,   w1(r) = ∫K(r,r′)n1(r′)dr′,

n1 = 2f Re Σ_i ψ0_i*ψ1_i.

The derivation of the Sternheimer equation is unchanged, with H1 in place of V1:

(H0 − ε_i)ψ1_i = −Q0H1ψ0_i.   (12)

It must be solved together with n1, because n1 enters H1. The problem is still linear in Ψ1.

### Second order

With δn = un1 + u²ñ2 + u³ñ3, the expansion of F is

F = F0 + ∫v_F δn + ½∫∫K δn δn + (1/6)∫∫∫K3 δn δn δn + …

The term with v_F joins T + V0 to form H0. At second order

E2 = f Tr[H0P̃2] + ∫V1n1 + ∫V2n0 + ½∫n1w1 + E_ion,2.

As in Part I, the first term is f Σ_i⟨ψ1_i|H0 − ε_i|ψ1_i⟩. By (12) this is −f Σ_i⟨ψ1_i|H1|ψ0_i⟩. The definition of n1 contains 2f, so the result is −½∫(V1 + w1)n1. The interaction terms cancel, and

E2 = ½∫V1n1 + ∫V2n0 + E_ion,2.   (13)

### Third order

The u³ part of F is ∫v_F ñ3 + ∫w1ñ2 + (1/6)∫∫∫K3n1n1n1. The middle term comes from two equal cross terms, each with the factor ½. Its effect is to turn V1 into H1 in the trace with P̃2. The term with ñ3 joins Tr[H0P̃3], which is zero. The result is

E3 = f Σ_i⟨ψ1_i|H1|ψ1_i⟩ − f Σ_ij⟨ψ1_i|ψ1_j⟩⟨ψ0_j|H1|ψ0_i⟩
  + ∫V2n1 + ∫V3n0 + (1/6)∫∫∫K3n1n1n1 + E_ion,3.   (14)

Each quantity on the right is known once (12) has been solved. The Hartree energy is quadratic in the density and adds nothing to K3. In the local-density approximation the exchange-correlation energy is ∫e_xc(n)dr, and the triple integral becomes ∫e_xc‴(n0)n1³dr.

Several displacements u_a are covered by setting u_a = t d_a. The first-order orbitals are linear in the direction d, so (14) gives E3 as a cubic polynomial in d. Its mixed coefficients are the couplings between different displacements, and they too need no second-order orbitals.

### Limit: a self-consistent two-level model

The factor 1/6 and the role of stability show in a model with one electron. Let H0 have the levels ∓Δ/2, let V1 = bσx, and let F(m) = ½κm² + (1/6)τm³, where m is the mean of σx. For the real state (cos θ/2, sin θ/2) we have m = sin θ, and

E = −(Δ/2)cos θ + ub sin θ + F(sin θ).

For small θ this is

E = −Δ/2 + ½Aθ² + ubθ + (1/6)τθ³ + …,   A = Δ/2 + κ.

The minimum is at θ = −ub/A to first order. Inserting it gives E2 = −b²/(2A) and E3 = −τb³/(6A³).

In the general formulas ψ1 has the amplitude m1/2 on the upper level, and (12) reads Δm1/2 = −(b + κm1). Thus m1 = −b/A. Equation (13) gives ½bm1 = −b²/(2A). In (14) the first two terms vanish because σx has no diagonal elements, and τm1³/6 remains. Both orders agree.

The response diverges when κ = −Δ/2, although the level spacing Δ is still finite. A gap is therefore not sufficient for a self-consistent system. The ground state must also be stable against changes of its own density.

### The optical phonon of silicon

The two atoms of the silicon cell are placed at ±(L + u)ê/2, where ê is the unit vector along [111] and L the bond length. The coordinate u is the stretch of that bond, and the cell is held fixed. This is the optical phonon at zero wavevector.

Let s be the displacement of one atom relative to the other. The tetrahedral symmetry of the site allows no linear term in s and, at third order, only s_x s_y s_z. Along [111] each component is u/√3. Hence E1 = 0, while E3 may be finite.

The ions are described by the Appelbaum–Hamann local pseudopotential, which replaces the core electrons. With v(G) its Fourier transform, Ω the cell volume and g = G·ê/2, adding the phases of the two atoms gives

V(G;u) = (2v/Ω) cos[g(L + u)],

V1 = −(2v/Ω) g sin gL,   V2 = −(v/Ω) g² cos gL,   V3 = (v/3Ω) g³ sin gL.

The ion-ion energy is an Ewald sum, differentiated term by term. The density functional is the local-density approximation with Slater exchange and Perdew–Wang correlation. The orbitals are expanded in plane waves up to 165 eV, which do not move with the atoms. The lattice constant is 5.43 Å, so L = 5.43√3/4 = 2.351 Å. The Brillouin zone is sampled by 32 points, k = (2π/a)(m1, m2, m3)/4 with odd integers m. The phonon keeps the lattice period, so (12) joins only orbitals of the same k, and different k are linked through n1 alone. The sums over orbitals in n1 and (14) include a weighted sum over k, with i and j in the double sum at the same k.

Equation (12) was solved by diagonalizing H0, expanding each ψ1 in the empty eigenstates and iterating H1 to self-consistency. The parts of (14), in eV/Å³, are

ψ1 with H1:  3.323
overlap term:  −1.782
V2 with n1:  4.526
V3 with n0:  −0.029
third derivative of e_xc:  −0.251
ion-ion:  −15.670

Their sum is E3 = −9.883 eV/Å³. The ion-ion repulsion has the largest part, and the electrons cancel 5.787 eV/Å³ of it. Leaving out the third exchange-correlation derivative would give −9.632 eV/Å³, a change of 2.5%. Equation (13) gives E2 = 8.234 eV/Å².

### Comparison with displaced crystals

The same coefficients follow without any perturbation theory, from ground states converged separately at u = ±h and ±2h with h = 0.02 Å. Since E1 = 0, the odd part of the energy gives

D(u) = [E(u) − E(−u)]/(2u³) = E3 + u²E5 + …

The combination [4D(h) − D(2h)]/3 removes E5. It gives E3 = −9.88299 eV/Å³, and (14) gives −9.88299 eV/Å³. The relative difference is 1 × 10⁻⁷. These digits measure the agreement of two routes within one model, not the accuracy for silicon.

The trial orbitals Ψ0 + uΨ1, made orthonormal, can also be inserted in the full functional (11). Averaged over ±u, their energy lies above the converged ground state by 1.787 µeV at 0.02 Å and by 28.59 µeV at 0.04 Å. The ratio is 16.0 = 2⁴, as the theorem requires. Frozen orbitals Ψ0 give 8416 and 33656 µeV, with the ratio 4.0 = 2².

The trial error corresponds to 1.787 × 10⁻⁶/(0.02)⁴ = 11.2 eV/Å⁴. The even part of the converged energies gives the true coefficient E4 = 4.1 eV/Å⁴. The trial energy would thus have a fourth-order coefficient of about 15 eV/Å⁴, nearly four times the true one. First-order orbitals inserted in this way are no substitute for a fourth-order calculation.

### Size of the anharmonicity

The relative motion of two equal atoms has the reduced mass μ = 28.0855/2 = 14.04 atomic mass units, and

ω = √(2E2/μ),   ω/2π = 16.9 THz,   ħω = 70.0 meV.

For a scale of the motion, treat one cell as an independent oscillator. At 300 K its mean square amplitude is

⟨u²⟩ = (ħ/2μω) coth(ħω/2k_BT),

which gives an rms value of 0.0493 Å. A crystal phonon is spread over many cells, so this is an estimate of size and not a lattice-dynamical average. At u = +0.0493 Å the terms of the energy are

E2u² = 20.0 meV,   E3u³ = −1.18 meV,   E4u⁴ = 0.02 meV.

The cubic term is 6% of the harmonic one, and the neglected quartic term is 0.1%. The negative E3 means that stretching the [111] bond costs less than compressing it by the same amount. The mean displacement of the crystal still vanishes by symmetry, since a stretch along one bond direction is matched by those along the other three.

### The model beside real silicon

The lattice constant is an input taken from real silicon. The model's own energy still falls when the cell is compressed from this value, so the model crystal is held stretched, and strongly: the tension is about 40 GPa, and at this cutoff the model's own energy minimum lies at a lattice constant about 10% smaller. The measured phonon frequency is about 15.6 THz, and the model lies 8 to 9% above it. The difference between the lowest empty and highest occupied level on the k points used is 2.7 eV, far from the real gap of roughly 1.1 eV. These few points miss the band edges, so the value shows that the sampled problem is well defined and is no prediction of the gap. With 256 k points, and all else fixed, E2 falls by 2.1% and the magnitude of E3 by 2.4%. With a cutoff of 230 eV and the original 32 points, E2 rises by 0.8% and the magnitude of E3 falls by 1.8%. Both refinements lower the magnitude of E3. With 256 points and a cutoff of 300 eV together, E3 is about −9.5 eV/Å³ and the frequency about 16.8 THz (69.6 meV), so the last digits given above are not converged. The local pseudopotential is a much larger source of error. A norm-conserving nonlocal pseudopotential, with the same functional, lattice constant and 32 points, gives E2 near 6.5 eV/Å², E3 near −6.7 eV/Å³ and about 15 THz. The magnitude of E3 is then about a third smaller, and the cubic term at the amplitude used above is about 5% of the harmonic one. The value −9.9 or −9.5 eV/Å³ belongs to this model and is no prediction for silicon. The error of the density functional was not measured. The results also depend on the lattice constant. A value larger by 1%, at fixed cutoff and k points, lowers E2 by 8.6% and the magnitude of E3 by 10%; at a cutoff of 300 eV the drop of E2 is about 8%. For E2 this overstates the response of real silicon, where the measured pressure shift of this phonon implies a drop of about 6%. Nor does the number carry over to a strained transistor channel. A lattice stretched in one or two directions contracts in the others, so its volume grows less. The mean force constant of the three optical modes then changes less, and the modes can split.

### Where the result fails

In a metal, levels cross the Fermi energy and the occupations change with u. The fixed-rank projector used here then no longer describes the state, and (14) would need terms for the occupations. Heavy doping breaks the same assumption.

If the basis functions follow the atoms, the overlap matrix of the basis depends on u. The trial Ψ0 + uΨ1 must then be formed in the moving basis, and the derivatives of the overlap add terms to (13) and (14).

The Hartree term at G = 0 was omitted, which means that no macroscopic electric field is present. In silicon this phonon produces no such field at first order. Inversion about the bond centre exchanges the two atoms, so their effective charges are equal, and neutrality makes the sum zero. In a polar crystal the two charges differ, and a long-wavelength phonon can carry a field that this calculation leaves out.
